# Ehrenfest relations and the Prigogine-Defay ratio of a quartic ferroelectric: a numerical check

```python
"""
Result under test: for a ferroelectric with one order parameter P and
  G/V0 = g0(T,p) + a (T-Tc(p)) P^2/2 + b P^4/4,   a, b > 0, zero field,
the jumps at Tc (ferroelectric minus paraelectric) obey
  dTc/dp = Tc V D(alpha)/D(Cp) = D(kappa)/D(alpha),
  Pi = D(Cp) D(kappa) / (Tc V D(alpha)^2) = 1.
T temperature, p pressure, V volume, V0 reference volume, Cp heat capacity,
alpha volume expansivity, kappa isothermal compressibility.
All extensive quantities below are per unit reference volume (V0 = 1).
Material parameters are rough round values in the regime of Sn2P2S6.
"""
import numpy as np
import mpmath as mp
from scipy.constants import k as k_B, epsilon_0
from scipy.integrate import quad
from scipy.optimize import brentq

mp.mp.dps = 50
GPA = mp.mpf(10)**9
TC0 = mp.mpf(340)            # K, Curie temperature at p = 0
SLOPE0 = -200 / GPA          # K/Pa, dTc/dp at p = 0
CURVE = -100 / GPA**2        # K/Pa^2, second derivative of Tc
A0 = mp.mpf(1500000)         # J m/(C^2 K)
B0 = mp.mpf(10)**9           # J m^5/C^4
C6 = mp.mpf(35) * 10**9      # J m^9/C^6, neglected sixth-order term
HEAT0 = mp.mpf(1700000)      # J/(m^3 K), paraelectric heat capacity
ALPHA0 = mp.mpf(5) / 10**5   # 1/K, paraelectric expansivity
KAPPA0 = mp.mpf(33) / 1000 / GPA   # 1/Pa, paraelectric compressibility


class Model:
    """Landau coefficients, optionally with pressure and temperature drift."""
    def __init__(self, curve=CURVE, a_p=0, b_p=0, b_T=0, c=0):
        self.curve, self.a_p, self.b_p, self.b_T, self.c = curve, a_p, b_p, b_T, c

    def tc(self, p):
        return TC0 + SLOPE0 * p + self.curve * p**2 / 2

    def a(self, p):
        return A0 * (1 + self.a_p * p)

    def b(self, T, p):
        return B0 * (1 + self.b_p * p + self.b_T * (T - TC0))

    def p_squared(self, T, p):
        """Square of the equilibrium polarization, by Newton iteration."""
        stiff = self.a(p) * (T - self.tc(p))
        if stiff >= 0:
            return mp.mpf(0)
        b, x = self.b(T, p), mp.mpf(1)
        for _ in range(80):
            dx = (stiff + b * x + self.c * x**2) / (b + 2 * self.c * x)
            x -= dx
            if abs(dx) < mp.mpf(10)**(-48):
                break
        return x

    def excess(self, T, p):
        x = self.p_squared(T, p)
        return (self.a(p) * (T - self.tc(p)) * x / 2
                + self.b(T, p) * x**2 / 4 + self.c * x**3 / 6)

    def gibbs(self, T, p):
        background = (-HEAT0 * (T * mp.log(T / TC0) - T + TC0)
                      + p * (1 + ALPHA0 * (T - TC0)) - KAPPA0 * p**2 / 2)
        return background + self.excess(T, p)


def derivatives(f, T, p, h):
    """f_T, f_p, f_TT, f_Tp, f_pp by central differences."""
    q = h / abs(SLOPE0)
    f0 = f(T, p)
    tp, tm, pp, pm = f(T + h, p), f(T - h, p), f(T, p + q), f(T, p - q)
    mixed = (f(T + h, p + q) - f(T + h, p - q)
             - f(T - h, p + q) + f(T - h, p - q)) / (4 * h * q)
    return ((tp - tm) / (2 * h), (pp - pm) / (2 * q),
            (tp - 2 * f0 + tm) / h**2, mixed, (pp - 2 * f0 + pm) / q**2)


def response(model, T, p, h):
    """Entropy, volume, heat capacity, expansivity, compressibility."""
    gT, gp, gTT, gTp, gpp = derivatives(model.gibbs, T, p, h)
    return -gT, gp, -T * gTT, gTp / gp, -gpp / gp


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


def jumps(model, p):
    """Measured jumps; distance to Tc is 1e-6 K, so errors are below 1e-5."""
    d, h = mp.mpf(10)**(-6), mp.mpf(10)**(-8)
    tc = model.tc(p)
    low = response(model, tc - d, p, h)
    high = response(model, tc + d, p, h)
    return low, high, [x - y for x, y in zip(low, high)]


# Jumps, Ehrenfest relations and ratio, simple and general coefficients
simple = Model()
general = Model(a_p=mp.mpf('0.5') / GPA, b_p=-4 / GPA,
                b_T=mp.mpf('0.001'), c=C6)
for model in (simple, general):
    for p in (mp.mpf(0), GPA / 10):
        low, high, (dS, dV, dC, dal, dka) = jumps(model, p)
        tc, vol = model.tc(p), high[1]
        slope = mp.diff(model.tc, p, h=mp.mpf(1000))
        slope = (model.tc(p + 1000) - model.tc(p - 1000)) / 2000
        K = model.a(p)**2 / (2 * model.b(tc, p))
        assert abs(dS) * tc < 1e-4 * dC and abs(dV) < 1e-9
        assert close(dC, tc * K, 1e-5)
        assert close(dal, K * slope / vol, 1e-5)
        assert close(dka, K * slope**2 / vol, 1e-5)
        assert close(tc * vol * dal / dC, slope, 1e-5)
        assert close(dka / dal, slope, 1e-5)
        assert close(dC * dka / (tc * vol * dal**2), 1, 1e-5)

low, high, (dS, dV, dC, dal, dka) = jumps(simple, mp.mpf(0))
vol = high[1]
slope_heat = TC0 * vol * dal / dC
slope_comp = dka / dal
ratio = dC * dka / (TC0 * vol * dal**2)


# Ratio of excess responses at a finite distance below Tc
def excess_ratio(model, T):
    _, _, tt, tp, pp = derivatives(model.excess, T, mp.mpf(0), mp.mpf(10)**(-8))
    return tt * pp / tp**2


ratio_curved = excess_ratio(simple, TC0 - 10)
assert close(ratio_curved, 1 + 10 * CURVE / SLOPE0**2, 1e-8)
ratio_linear = excess_ratio(Model(curve=0, b_p=-4 / GPA, c=C6), TC0 - 10)
assert close(ratio_linear, 1, 1e-8)

# Excess entropy, volume and polarization below Tc
exT, strain10, _, _, _ = derivatives(simple.excess, TC0 - 10, mp.mpf(0),
                                     mp.mpf(10)**(-8))
K0 = A0**2 / (2 * B0)
assert close(-exT, -10 * K0, 1e-8)
assert close(strain10, -10 * K0 * SLOPE0, 1e-8)
pol1 = mp.sqrt(simple.p_squared(TC0 - 1, mp.mpf(0)))
pol_grid = np.linspace(0, 0.1, 100001)
energy_grid = -float(A0) * pol_grid**2 / 2 + float(B0) * pol_grid**4 / 4
assert abs(pol_grid[np.argmin(energy_grid)] - float(pol1)) < 2e-6

# Sixth-order term
sextic = Model(c=C6)
pol300_4 = mp.sqrt(simple.p_squared(mp.mpf(300), mp.mpf(0)))
pol300_6 = mp.sqrt(sextic.p_squared(mp.mpf(300), mp.mpf(0)))
fractions = []
for distance in (1, 10):
    gTT = derivatives(sextic.excess, TC0 - distance, mp.mpf(0),
                      mp.mpf(10)**(-8))[2]
    x = sextic.p_squared(TC0 - distance, mp.mpf(0))
    fractions.append(-gTT / K0)
    assert close(fractions[-1], B0 / (B0 + 2 * C6 * x), 1e-8)


# Adiabatic compressibility, by following an isentrope in each phase
def isentropic_compressibility(T, p, dp):
    h = mp.mpf(10)**(-8)
    S0, V_here, C_here, _, _ = response(simple, T, p, h)
    volumes = []
    for pressure in (p + dp, p - dp):
        temp = T
        for _ in range(6):
            S_now = response(simple, temp, pressure, h)[0]
            temp -= (S_now - S0) * T / C_here
        volumes.append(response(simple, temp, pressure, h)[1])
    return -(volumes[0] - volumes[1]) / (2 * dp * V_here)


adiabatic = []
for T, state in ((TC0 - mp.mpf('0.001'), low), (TC0 + mp.mpf('0.001'), high)):
    kS = isentropic_compressibility(T, mp.mpf(0), mp.mpf(1))
    _, V_s, C_s, al_s, ka_s = state
    assert close(kS, ka_s - TC0 * V_s * al_s**2 / C_s, 1e-4)
    adiabatic.append(kS)
dka_S = adiabatic[0] - adiabatic[1]
ratio_S = dC * dka_S / (TC0 * vol * dal**2)

# Rounding of the transition by a stray field
a, b, tc = float(A0), float(B0), float(TC0)


def rounding(field):
    """Width, and share of the heat-capacity jump found one width above Tc."""
    width = b**(1 / 3) * field**(2 / 3) / a

    def entropy(tau):
        pol = brentq(lambda P: a * tau * P + b * P**3 - field, 0, 1,
                     xtol=1e-15, rtol=1e-14)
        return -a * pol**2 / 2
    h = 1e-3 * width
    share = (entropy(width + h) - entropy(width - h)) / (2 * h) / float(K0)
    return width, share


stray = 1e5                                  # V/m
width, share = rounding(stray)
u = brentq(lambda y: y + y**3 - 1, 0, 1)
assert abs(share - 2 * u**2 / (1 + 3 * u**2)) < 1e-5
assert abs(rounding(10 * stray)[1] - share) < 1e-5

# Depolarizing field, and most singular Gaussian heat-capacity term one kelvin
# above Tc, integrated over all wave vectors. With the dipolar term, a cutoff
# near the zone edge (5e9 1/m) lowers it to about 0.006 of the jump; the less
# singular term left out here is then about -0.014 and varies little with T.
eps_back, grad = 10.0, 1e-10                 # relative; J m^3/C^2
depol = 1 / (epsilon_0 * eps_back)
depol_shift = depol / a
d = depol / a                                # ratio to stiffness at 1 K
prefactor = k_B * tc * b / (grad**1.5 * np.sqrt(a))


def radial(c, dip):
    return quad(lambda q: q**2 / (1 + q**2 + dip * c**2)**2, 0, np.inf,
                epsabs=1e-12, epsrel=1e-9, limit=200)[0]


integral_dip = quad(lambda c: radial(c, d), 0, 1, points=[0.01, 0.05, 0.2],
                    epsabs=1e-10, epsrel=1e-8, limit=200)[0] / (2 * np.pi**2)
integral_iso = radial(0.0, 0.0) / (2 * np.pi**2)
assert close(integral_iso, 1 / (8 * np.pi), 1e-6)
assert close(integral_dip,
             np.arcsinh(np.sqrt(d)) / np.sqrt(d) / (8 * np.pi), 1e-5)
fluct_iso, fluct_dip = prefactor * integral_iso, prefactor * integral_dip


def show(label, value, unit, digits=4):
    print(f"{label}: {float(value):.{digits}g} {unit}".rstrip())


print("Inputs (rough, regime of Sn2P2S6), p = 0")
show("Curie temperature", TC0, "K")
show("slope dTc/dp", SLOPE0 * GPA, "K/GPa")
show("a", A0, "J m/(C^2 K)")
show("b", B0, "J m^5/C^4")
show("paraelectric heat capacity", HEAT0 / 10**6, "J/(cm^3 K)")
show("paraelectric expansivity", ALPHA0, "1/K")
show("paraelectric compressibility", KAPPA0 * GPA, "1/GPa")
print("Jumps at Tc, ferroelectric minus paraelectric")
show("K = a^2/(2b)", K0, "J/(m^3 K^2)")
show("heat-capacity jump", dC / 10**6, "J/(cm^3 K)")
show("expansivity jump", dal, "1/K")
show("compressibility jump", dka * GPA, "1/GPa")
show("slope from heat capacity and expansivity", slope_heat * GPA, "K/GPa", 6)
show("slope from compressibility and expansivity", slope_comp * GPA, "K/GPa", 6)
show("Prigogine-Defay ratio", ratio, "", 6)
print("Below Tc, quartic model")
show("polarization 1 K below Tc", pol1 * 100, "uC/cm2")
show("excess volume strain 10 K below Tc", strain10 * 100, "percent")
print("Neglected effects")
show("sixth-order coefficient", C6, "J m^9/C^6")
show("polarization at 300 K, quartic", pol300_4 * 100, "uC/cm2")
show("polarization at 300 K, with sixth order", pol300_6 * 100, "uC/cm2")
show("excess Cp/T over its value at Tc, 1 K below", fractions[0], "")
show("excess Cp/T over its value at Tc, 10 K below", fractions[1], "")
show("curvature of Tc(p)", CURVE * GPA**2, "K/GPa^2")
show("excess ratio 10 K below Tc, curved Tc(p), quartic", ratio_curved, "", 5)
show("excess ratio 10 K below Tc, linear Tc and b, sixth order",
     ratio_linear, "", 6)
show("adiabatic compressibility jump", dka_S * GPA, "1/GPa")
show("ratio if adiabatic jump is used", ratio_S, "")
show("stray field", stray / 1e5, "kV/cm")
show("rounding width", width, "K")
show("share of Cp/T jump one width above Tc", share, "")
show("background relative permittivity", eps_back, "")
show("formal Tc lowering in uncompensated plate, uniform polarization only", depol_shift, "K")
show("gradient coefficient", grad, "J m^3/C^2")
show("most singular fluctuation Cp term over jump, 1 K above, no cutoff, no dipolar term", fluct_iso, "", 3)
show("most singular fluctuation Cp term over jump, 1 K above, no cutoff, dipolar term", fluct_dip, "", 3)
print("every check passed")
```

Running it gives:

```
Inputs (rough, regime of Sn2P2S6), p = 0
Curie temperature: 340 K
slope dTc/dp: -200 K/GPa
a: 1.5e+06 J m/(C^2 K)
b: 1e+09 J m^5/C^4
paraelectric heat capacity: 1.7 J/(cm^3 K)
paraelectric expansivity: 5e-05 1/K
paraelectric compressibility: 0.033 1/GPa
Jumps at Tc, ferroelectric minus paraelectric
K = a^2/(2b): 1125 J/(m^3 K^2)
heat-capacity jump: 0.3825 J/(cm^3 K)
expansivity jump: -0.000225 1/K
compressibility jump: 0.045 1/GPa
slope from heat capacity and expansivity: -200 K/GPa
slope from compressibility and expansivity: -200 K/GPa
Prigogine-Defay ratio: 1
Below Tc, quartic model
polarization 1 K below Tc: 3.873 uC/cm2
excess volume strain 10 K below Tc: 0.225 percent
Neglected effects
sixth-order coefficient: 3.5e+10 J m^9/C^6
polarization at 300 K, quartic: 24.49 uC/cm2
polarization at 300 K, with sixth order: 17.18 uC/cm2
excess Cp/T over its value at Tc, 1 K below: 0.9091
excess Cp/T over its value at Tc, 10 K below: 0.568
curvature of Tc(p): -100 K/GPa^2
excess ratio 10 K below Tc, curved Tc(p), quartic: 0.975
excess ratio 10 K below Tc, linear Tc and b, sixth order: 1
adiabatic compressibility jump: 0.0405 1/GPa
ratio if adiabatic jump is used: 0.9
stray field: 1 kV/cm
rounding width: 1.436 K
share of Cp/T jump one width above Tc: 0.3885
background relative permittivity: 10
formal Tc lowering in uncompensated plate, uniform polarization only: 7529 K
gradient coefficient: 1e-10 J m^3/C^2
most singular fluctuation Cp term over jump, 1 K above, no cutoff, no dipolar term: 0.153
most singular fluctuation Cp term over jump, 1 K above, no cutoff, dipolar term: 0.00906
every check passed
```
